# The Car-Parrinello equations and their conserved energy: an exchange

Q: I am told that the Car-Parrinello method treats electronic orbitals as classical coordinates with a mass, and that this motion conserves an energy which is not the physical energy. I want to see the equations derived with every factor, and I want to know what exactly is conserved. What is assumed at the start?

A: Hartree atomic units are used. There are $N$ complex orbitals $\psi_i$ with fixed occupations $f_i$, and nuclei with positions $R_I$ and masses $M_I$. The orbitals are expanded in a fixed orthonormal basis, such as plane waves or a grid, so that the scalar product $\langle\phi|\chi\rangle$ does not depend on the $R_I$. Each orbital is then a column of complex numbers, and the $N$ columns form a matrix $\Psi$. The energy $E[\psi,R]$ is real, differentiable, free of explicit time dependence, and includes the nuclear repulsion. Its response to a change of the orbitals at fixed $R$ has the form

$$\delta E=\sum_i f_i\big(\langle\delta\psi_i|H\psi_i\rangle+\langle H\psi_i|\delta\psi_i\rangle\big)=2\,\mathrm{Re}\sum_i f_i\langle\delta\psi_i|H\psi_i\rangle ,\tag{1}$$

with one Hermitian operator $H[\psi,R]$ for all orbitals. Three $N\times N$ Hermitian matrices and one general matrix will recur:

$$S_{ij}=\langle\psi_i|\psi_j\rangle,\quad H_{ij}=\langle\psi_i|H|\psi_j\rangle,\quad K_{ij}=\langle\dot\psi_i|\dot\psi_j\rangle,\quad A_{ij}=\langle\psi_i|\dot\psi_j\rangle .$$

The extended Lagrangian is

$$L=\mu\sum_i\langle\dot\psi_i|\dot\psi_i\rangle+\tfrac12\sum_I M_I\dot R_I^2-E[\psi,R]+\sum_{ij}\Lambda_{ji}\,(S_{ij}-\delta_{ij}).\tag{2}$$

The last term is $\mathrm{Tr}[\Lambda(S-1)]$. The expansion coefficients are dimensionless, so $\mu$ has the dimension of energy times time squared, and its atomic unit is $\mathrm{Ha}\,(\hbar/\mathrm{Ha})^2=m_e\,\mathrm{bohr}^2$. The Lagrangian is a postulate. It does not follow from the Schrödinger equation, and its use has to be judged from its consequences.

Q: Equation (1) is an assumption about $E$. Does a real energy functional satisfy it?

A: Any functional that depends on the orbitals only through the density matrix $\gamma=\sum_i f_i|\psi_i\rangle\langle\psi_i|$ does. Take the closed-shell Hartree-Fock energy on a grid with points $p,q$, where $\gamma_{pq}=\sum_i f_i\Psi_{pi}\Psi_{qi}^*$, $n_p=\gamma_{pp}$, $h$ is the one-electron matrix and $W_{pq}$ the real symmetric interaction:

$$E=\sum_{pq}h_{qp}\gamma_{pq}+\tfrac12\sum_{pq}n_pW_{pq}n_q-\tfrac14\sum_{pq}\gamma_{pq}\gamma_{qp}W_{pq}+E_{nn}(R).\tag{3}$$

The factor $\tfrac14$ arises because each spin carries $\gamma/2$, so the exchange energy is $2\times(-\tfrac12)\sum|\gamma_{pq}/2|^2W_{pq}$. Vary $\gamma$. The first term gives $\sum h_{qp}\,\delta\gamma_{pq}$. The second is quadratic and symmetric in $n$, so it gives $\sum_p(Wn)_p\,\delta\gamma_{pp}$. The third gives two terms that become equal on renaming $p\leftrightarrow q$, in total $-\tfrac12\sum\gamma_{qp}W_{qp}\,\delta\gamma_{pq}$. Hence $\delta E=\mathrm{Tr}[H\,\delta\gamma]$ with

$$H_{pq}=h_{pq}+\delta_{pq}(Wn)_p-\tfrac12\gamma_{pq}W_{pq},\tag{4}$$

which is Hermitian because $h$ and $\gamma$ are. Inserting $\delta\gamma=\sum_i f_i(|\delta\psi_i\rangle\langle\psi_i|+|\psi_i\rangle\langle\delta\psi_i|)$ into the trace gives $\sum_i f_i(\langle\psi_i|H|\delta\psi_i\rangle+\langle\delta\psi_i|H|\psi_i\rangle)$, which is (1). For a Kohn-Sham functional of the density the exchange term of (4) is replaced by the local potential $\delta E_{xc}/\delta n$ and the argument is unchanged. Functionals that depend on the orbitals individually give a different operator for each orbital and fall outside (1). The program printed after this text tests (1) with (3) and (4) against a finite difference of $E$ along a random complex direction.

Q: Why is $\Lambda$ a full matrix, and why should it be Hermitian?

A: Count the conditions. $S$ is Hermitian by construction, so $S=1$ consists of $N$ real conditions on the diagonal and $N(N-1)/2$ complex ones above it, in all $N+N(N-1)=N^2$ real conditions. Each needs one real multiplier, and a Hermitian $N\times N$ matrix has exactly $N^2$ real parameters. That the Hermitian choice is the right one follows from the reality of $L$. Write $D=S-1=D^\dagger$. For any matrix $X$, $(\mathrm{Tr}[XD])^*=\mathrm{Tr}[D^\dagger X^\dagger]=\mathrm{Tr}[X^\dagger D]$. The trace is therefore real for Hermitian $X$ and purely imaginary for anti-Hermitian $X$, and a real Lagrangian admits only $\Lambda=\Lambda^\dagger$, that is $\Lambda_{ij}^*=\Lambda_{ji}$.

Q: Carry out the variation. I do not accept the phrase "treat $\psi$ and $\psi^*$ as independent" without seeing what it stands for.

A: It can be avoided. Let $\delta\psi_i(t)$ be an arbitrary complex variation and $\delta R_I(t)$ a real one, both vanishing at the end times $t_1,t_2$ of the action $\mathcal S=\int_{t_1}^{t_2}L\,dt$. Take the terms of (2) in turn.

The orbital kinetic term varies as $\mu\sum_i(\langle\delta\dot\psi_i|\dot\psi_i\rangle+\langle\dot\psi_i|\delta\dot\psi_i\rangle)=2\mu\,\mathrm{Re}\sum_i\langle\delta\dot\psi_i|\dot\psi_i\rangle$. Since $\langle\delta\dot\psi_i|\dot\psi_i\rangle=\frac{d}{dt}\langle\delta\psi_i|\dot\psi_i\rangle-\langle\delta\psi_i|\ddot\psi_i\rangle$ and the total derivative integrates to zero by the end conditions, this contributes $-2\,\mathrm{Re}\sum_i\langle\delta\psi_i|\mu\ddot\psi_i\rangle$ under the integral. The nuclear kinetic term gives $\sum_IM_I\dot R_I\,\delta\dot R_I$, and by the same integration $-\sum_I M_I\ddot R_I\,\delta R_I$. The energy contributes $-2\,\mathrm{Re}\sum_i f_i\langle\delta\psi_i|H\psi_i\rangle-\sum_I(\partial E/\partial R_I)\,\delta R_I$, where the partial derivative is taken at fixed orbital coefficients.

The constraint term varies as $\sum_{ij}\Lambda_{ji}\langle\delta\psi_i|\psi_j\rangle+\sum_{ij}\Lambda_{ji}\langle\psi_i|\delta\psi_j\rangle+\mathrm{Tr}[\delta\Lambda\,(S-1)]$. In the second sum rename $i\leftrightarrow j$: it becomes $\sum\Lambda_{ij}\langle\psi_j|\delta\psi_i\rangle$, whose complex conjugate is $\sum\Lambda_{ij}^*\langle\delta\psi_i|\psi_j\rangle=\sum\Lambda_{ji}\langle\delta\psi_i|\psi_j\rangle$. The second sum is thus the conjugate of the first, and together they are $2\,\mathrm{Re}\sum_i\langle\delta\psi_i|\sum_j\psi_j\Lambda_{ji}\rangle$. No $\delta R_I$ appears here, because the scalar product does not depend on $R$. Collecting,

$$\delta\mathcal S=\int dt\Big\{2\,\mathrm{Re}\sum_i\langle\delta\psi_i|G_i\rangle-\sum_I\Big(M_I\ddot R_I+\frac{\partial E}{\partial R_I}\Big)\delta R_I+\mathrm{Tr}[\delta\Lambda(S-1)]\Big\},$$

with $G_i=-\mu\ddot\psi_i-f_iH\psi_i+\sum_j\psi_j\Lambda_{ji}$. Because the multipliers are varied too, $\delta\psi_i$ is unrestricted. Choose $\delta\psi_i=g(t)\,G_i$ with $g\ge0$ vanishing at the ends. The first term becomes $2\int g\sum_i\|G_i\|^2dt$, which is zero only if $G_i=0$. The choice $\delta\Lambda=g(t)(S-1)$ likewise forces $S=1$, and $\delta R_I$ proportional to its own bracket forces that bracket to vanish. The equations are

$$\mu\ddot\psi_i=-f_iH\psi_i+\sum_j\psi_j\Lambda_{ji},\tag{5}$$

$$M_I\ddot R_I=-\frac{\partial E}{\partial R_I}\Big|_{\psi},\tag{6}$$

$$\langle\psi_i|\psi_j\rangle=\delta_{ij}.\tag{7}$$

Treating $\psi^*$ as independent means reading off the coefficient of $\langle\delta\psi_i|$, and that coefficient is the same $G_i$.

Q: The nuclear term has $\tfrac12M$ and the orbital term has $\mu$ without the half, yet both give "mass times acceleration". That looks inconsistent.

A: The factor is accounted for by the $2\,\mathrm{Re}$. Write one coefficient as $\psi=a+ib$. Then $\mu|\dot\psi|^2=\mu(\dot a^2+\dot b^2)$, so the real coordinates $a$ and $b$ have mass $2\mu$, and $2\mu\ddot a=-\partial E/\partial a$, $2\mu\ddot b=-\partial E/\partial b$. From (1), $\delta E=2\,\mathrm{Re}[(\delta a-i\,\delta b)\,fH\psi]$, so $\partial E/\partial a=2\,\mathrm{Re}(fH\psi)$ and $\partial E/\partial b=2\,\mathrm{Im}(fH\psi)$. Both sides carry a 2, and $\mu(\ddot a+i\ddot b)=-fH\psi$ results. A kinetic term $\tfrac12\mu\langle\dot\psi|\dot\psi\rangle$ is an equally valid convention, but it gives $\tfrac12\mu\ddot\psi_i$ on the left of (5), and the conserved energy then contains $\tfrac12\mu$. A value of $\mu$ has a meaning only together with its convention.

Q: Adding multipliers is a recipe. How do I know that (5) is the motion that makes the action stationary among orthonormal paths?

A: Derive it without multipliers. Use $L_0$, the Lagrangian (2) without its last term, and allow only variations that keep $S=1$ to first order. Split $\delta\Psi=\Psi X+Y$ with $\Psi^\dagger Y=0$. Then $\delta S=\delta\Psi^\dagger\Psi+\Psi^\dagger\delta\Psi=X^\dagger+X$, so the allowed variations have $X$ anti-Hermitian and $Y$ free. With $G^0=\mu\ddot\Psi+H\Psi f$, where $f$ is the diagonal matrix of occupations, stationarity requires $\mathrm{Re}\,\mathrm{Tr}[\delta\Psi^\dagger G^0]=0$. Taking $Y$ equal to the part of $G^0$ orthogonal to the orbitals shows that this part vanishes, so $G^0=\Psi\Lambda$ with $\Lambda=\Psi^\dagger G^0$. The $X$ variations then require $0=\mathrm{Tr}[X^\dagger\Lambda]+\mathrm{Tr}[\Lambda^\dagger X]=\mathrm{Tr}[X(\Lambda^\dagger-\Lambda)]$. The choice $X=(\Lambda^\dagger-\Lambda)^\dagger$, which is anti-Hermitian, turns this into the squared norm of $\Lambda^\dagger-\Lambda$. So $\Lambda$ is Hermitian and $G^0=\Psi\Lambda$ is (5).

The program tests this on an integrated trajectory with complex orbitals, occupations $2.0$ and $1.2$, $\mu=100$ and a duration of 30 a.u. It deforms the path by $\Psi\to e^{\epsilon g(t)\kappa}\Psi$ with one random anti-Hermitian matrix $\kappa$, which keeps $S=1$ exactly, evaluates $\int L_0\,dt$ by quadrature, and differentiates with respect to $\epsilon$ numerically. The variation of the action, relative to the variation of its kinetic part alone, is $5.8\times10^{-8}$ for the orbital deformation and $8.7\times10^{-9}$ for a nuclear one. On a trajectory generated with $\tfrac12\mu\ddot\psi$ on the left, the same ratio is $0.50000$. That value is predicted: on such a path the energy variation cancels the kinetic variation computed with $\mu/2$, which is half of the one computed with $\mu$, and the other half is left over.

Q: Equation (5) still contains $N^2$ unknown functions of time. What fixes them?

A: The constraint (7) holds at all times, so its time derivatives vanish. The first derivative is

$$\dot S_{ij}=\langle\dot\psi_i|\psi_j\rangle+\langle\psi_i|\dot\psi_j\rangle=(A^\dagger+A)_{ij}=0,\tag{8}$$

a condition on the velocities: $A$ is anti-Hermitian. The second derivative is

$$\ddot S_{ij}=\langle\ddot\psi_i|\psi_j\rangle+2K_{ij}+\langle\psi_i|\ddot\psi_j\rangle.\tag{9}$$

Project (5), written for orbital $j$, on $\psi_i$, and keep $S$ general for the moment:

$$\mu\langle\psi_i|\ddot\psi_j\rangle=-f_jH_{ij}+\sum_kS_{ik}\Lambda_{kj}=-f_jH_{ij}+(S\Lambda)_{ij}.$$

Exchange $i$ and $j$ and take the complex conjugate, using $H_{ji}^*=H_{ij}$ and $[(S\Lambda)_{ji}]^*=(\Lambda S)_{ij}$:

$$\mu\langle\ddot\psi_i|\psi_j\rangle=-f_iH_{ij}+(\Lambda S)_{ij}.$$

Inserting both in (9),

$$\mu\ddot S_{ij}=-(f_i+f_j)H_{ij}+2\mu K_{ij}+(S\Lambda+\Lambda S)_{ij}.\tag{10}$$

With $S=1$ and $\ddot S=0$ this is $2\Lambda_{ij}=(f_i+f_j)H_{ij}-2\mu K_{ij}$, so

$$\Lambda_{ij}=\tfrac12(f_i+f_j)\,\langle\psi_i|H|\psi_j\rangle-\mu\,\langle\dot\psi_i|\dot\psi_j\rangle.\tag{11}$$

The solution is unique and Hermitian. The first term cancels the part of the force $-f_iH\psi_i$ that would change norms and overlaps. The second is the centripetal term: for one orbital moving on the unit sphere with speed $\|\dot\psi\|$ it supplies the inward force $-\mu\|\dot\psi\|^2\psi$. The program obtains $\Lambda$ independently, by solving $\ddot S=0$ as a linear system in the four real parameters of a Hermitian $2\times2$ matrix, and tests the result against (11) in a state where the off-diagonal element is complex, so that the index order matters.

Q: You have shown that the constraint implies (11). If I insert (11) into (5) and integrate the resulting differential equation blindly, does the constraint survive?

A: It does if $S=1$ and $\dot S=0$ at the start. Put $S=1+D$ in (10): $S\Lambda+\Lambda S=2\Lambda+D\Lambda+\Lambda D$, and by (11) $2\Lambda$ cancels the first two terms. What remains is

$$\mu\ddot D=D\Lambda+\Lambda D.\tag{12}$$

Along any solution $\Lambda(t)$ is some continuous matrix function, so (12) is a linear homogeneous equation for $D$, and $D(0)=\dot D(0)=0$ gives $D\equiv0$ by uniqueness. Equation (12) also tells what happens to a small numerical violation while $\Lambda$ is nearly constant. In the eigenbasis of $\Lambda$, $\mu\ddot D_{ab}=(\lambda_a+\lambda_b)D_{ab}$, which oscillates when the sum is negative and grows exponentially when it is positive. A constant shift $s$ of $H$ can change these signs without changing the constrained motion: when $S=1$ it adds $-f_is\psi_i$ to the first term of (5) and, through (11), $\sum_j\psi_j\tfrac12(f_i+f_j)s\,\delta_{ji}=f_is\psi_i$ to the second. If the velocity term of (11) is dropped, (12) acquires the source $2\mu K$ and $\ddot S(0)=2K\ne0$. In the test trajectory, integrated with no re-orthonormalisation, the largest element of $|S-1|$ is $2.2\times10^{-12}$; without the velocity term it has reached $0.169$ at $t=10$ a.u.

Q: Now the energy. Which quantity is conserved, and does the time-dependent $\Lambda$ not spoil the usual argument?

A: It does not, because $\Lambda$ is a coordinate of $L$ and not a prescribed function of time. For any $L(q,\dot q)$ without explicit time dependence, $dL/dt=\sum(\partial L/\partial q)\dot q+\sum(\partial L/\partial\dot q)\ddot q$, and the Euler-Lagrange equations turn the first sum into $\sum\dot q\,\frac{d}{dt}\partial L/\partial\dot q$. So $dL/dt=\frac{d}{dt}\sum\dot q\,\partial L/\partial\dot q$ and $\mathcal E=\sum\dot q\,\partial L/\partial\dot q-L$ is constant. Here $q$ runs over the real and imaginary parts of the coefficients, the $R_I$ and the real parameters of $\Lambda$. The parameters of $\Lambda$ have no velocity in $L$ and add nothing to the sum; their Euler-Lagrange equation is (7). Each coefficient gives $\dot a\cdot2\mu\dot a+\dot b\cdot2\mu\dot b=2\mu|\dot\psi|^2$ and each nucleus $M_I\dot R_I^2$. With

$$T_e=\mu\sum_i\langle\dot\psi_i|\dot\psi_i\rangle,\qquad T_n=\tfrac12\sum_IM_I\dot R_I^2,$$

the sum is $2T_e+2T_n$, and $\mathcal E=2T_e+2T_n-(T_e+T_n-E+\mathrm{Tr}[\Lambda(S-1)])$. The trace vanishes by (7), which leaves

$$E_{\rm cons}=\mu\sum_i\langle\dot\psi_i|\dot\psi_i\rangle+\tfrac12\sum_IM_I\dot R_I^2+E[\psi,R]=\text{const}.\tag{13}$$

Q: That is the general theorem. I would like to see the cancellation happen in the equations themselves.

A: Differentiate the three terms. With (5),

$$\dot T_e=2\,\mathrm{Re}\sum_i\langle\dot\psi_i|\mu\ddot\psi_i\rangle=-2\,\mathrm{Re}\sum_if_i\langle\dot\psi_i|H\psi_i\rangle+2\,\mathrm{Re}\sum_{ij}\langle\dot\psi_i|\psi_j\rangle\Lambda_{ji}.$$

The last term is the power of the constraint force. Since $\langle\dot\psi_i|\psi_j\rangle=(A^\dagger)_{ij}$, it equals $\mathrm{Tr}[A^\dagger\Lambda]+\mathrm{Tr}[\Lambda^\dagger A]$. For Hermitian $\Lambda$ this is $\mathrm{Tr}[\Lambda(A^\dagger+A)]=\mathrm{Tr}[\Lambda\dot S]=0$ by (8). Therefore

$$\dot T_e=-2\,\mathrm{Re}\sum_if_i\langle\dot\psi_i|H\psi_i\rangle.\tag{14}$$

With (6), $\dot T_n=\sum_IM_I\ddot R_I\dot R_I=-\sum_I(\partial E/\partial R_I)\dot R_I$. With (1) and the chain rule, $\dot E=2\,\mathrm{Re}\sum_if_i\langle\dot\psi_i|H\psi_i\rangle+\sum_I(\partial E/\partial R_I)\dot R_I$. The orbital part of $\dot E$ cancels $\dot T_e$ and the nuclear part cancels $\dot T_n$, so the sum is zero and

$$\frac{d}{dt}(T_n+E)=-\dot T_e.\tag{15}$$

The proof used the Hermiticity of $\Lambda$ and $\dot S=0$, but not the value (11). Hermiticity cannot be dropped: for an anti-Hermitian matrix $X$ in place of $\Lambda$ the power is $\mathrm{Tr}[A^\dagger X]-\mathrm{Tr}[XA]=-2\,\mathrm{Tr}[XA]$, which is not zero in general. The program tests both cases, with $\Lambda$ and with $i\Lambda$. Along the test trajectory $T_e$ changes by $0.7047099$ Ha from start to end, and the quadrature of the right side of (14) gives $0.7047099$ Ha. The spread of $T_e$ along the way is $0.876$ Ha while that of $E_{\rm cons}$ is $3.3\times10^{-11}$ Ha.

Q: Then $T_e$ is the kinetic energy of the electrons?

A: It is not. The quantum kinetic energy is $\sum_if_i\langle\psi_i|-\tfrac12\nabla^2|\psi_i\rangle$. It measures the variation of the orbitals in space, it lies inside $E$, and it is present for orbitals at rest. $T_e$ measures the rate at which the expansion coefficients change in time, is proportional to the invented parameter $\mu$, and vanishes for orbitals at rest. The physical energy is $T_n+E$, and by (15) it equals $E_{\rm cons}-T_e$: it is not conserved, and it lies below $E_{\rm cons}$ by exactly $T_e\ge0$. Equation (5) is of second order in time and is not an approximation to the time-dependent Schrödinger or Kohn-Sham equation, which is of first order. The test trajectory also shows that constancy of (13) says nothing about physical quality, since there $E_{\rm cons}$ is constant while $T_e$ varies over a range of $0.876$ Ha.

The equations of motion (5)–(7), the multipliers (11) and the conservation of $E_{\rm cons}$ in (13) are now derived, and the physical energy $T_n+E$ is seen to differ from $E_{\rm cons}$ by exactly $T_e$. What remains is to find how the orbitals rotate among themselves, where the ground state enters, how large $T_e$ becomes when the nuclei move, and when the statements fail.
